# Latent-heat power released by an advancing silicon front: test program

```python
# Latent-heat power of an advancing silicon front: P = rho * L * A * v
# rho: solid density, L: latent heat per kg, A: front area,
# v: front speed relative to the solid already frozen.
# Heat balance at the front: k_s*G_s = k_l*G_l + rho*L*v
# (k: conductivity, G: temperature gradient, s: solid, l: melt).
# The balance is tested by an enthalpy calculation of a freezing column
# in which the front speed is an outcome, not an input.
import numpy as np
from scipy import constants as const

# Data of the exercise
rho = 2330.0            # kg/m^3
latent = 1.8e6          # J/kg
area = 1.0              # m^2
hour = const.hour       # s
speed = 0.01 / hour     # m/s

# Rough properties of silicon near its melting point
k_solid = 22.0          # W/(m K)
k_melt = 55.0           # W/(m K)
heat_cap = 1000.0       # J/(kg K), used for both phases
rho_melt = 2570.0       # kg/m^3
expansion = 4.0e-6      # 1/K, mean linear expansion of the solid
t_melting = 1687.0      # K
t_room = 293.0          # K
molar_mass = 28.0855e-3  # kg/mol

# Chosen operating values
melt_flux = 2000.0      # W/m^2 entering from the hotter melt
thickness = 0.20        # m of solid behind the front

# Main result
mass_rate = rho * area * speed
power = mass_rate * latent
heat_per_hour = power * hour

# Atom count: eight atoms in each cubic cell of the silicon lattice
lattice = const.physical_constants["lattice parameter of silicon"][0]
atom_mass = molar_mass / const.N_A
rho_lattice = 8 * atom_mass / lattice**3
latent_atom = latent * atom_mass
atoms_per_second = 8 * area * speed / lattice**3
power_atoms = atoms_per_second * latent_atom
assert abs(rho_lattice / rho - 1) < 0.002   # density given to 3 figures
assert abs(power_atoms / power - 1) < 0.002

# Density change on freezing: melt surface rise from a mass inventory
rho_hot = rho / (1 + expansion * (t_melting - t_room))**3
rise_speed = speed * (1 - rho_hot / rho_melt)
start_height = 0.30
column_mass = rho_melt * start_height
frozen_height = speed * hour
melt_left = (column_mass - rho_hot * frozen_height) / rho_melt
rise_inventory = frozen_height + melt_left - start_height
assert abs(rise_inventory / (rise_speed * hour) - 1) < 1e-9


def freeze_column(q_out, q_in, height, times, cells=50):
    """Frozen thickness at the given times, from enthalpy conservation.

    Enthalpy per volume is zero for solid at the melting point.
    """
    dx = height / cells
    x = (np.arange(cells) + 0.5) * dx
    full = rho * latent
    diff_s = k_solid / (rho * heat_cap)
    diff_l = k_melt / (rho * heat_cap)
    enthalpy = full + rho * heat_cap * q_in / k_melt * x
    dt_max = 0.4 * dx**2 / diff_l
    flux_down = np.empty(cells + 1)
    flux_down[0] = q_out
    flux_down[-1] = q_in
    result = []
    now = 0.0
    for target in times:
        steps = int(np.ceil((target - now) / dt_max))
        dt = (target - now) / steps
        for _ in range(steps):
            # conductivity times (temperature minus melting point)
            theta = (diff_s * np.minimum(enthalpy, 0.0)
                     + diff_l * np.maximum(enthalpy - full, 0.0))
            flux_down[1:-1] = (theta[1:] - theta[:-1]) / dx
            enthalpy += dt / dx * (flux_down[1:] - flux_down[:-1])
        now = target
        solid_part = 1 - np.clip(enthalpy / full, 0.0, 1.0)
        result.append(dx * solid_part.sum())
    return np.array(result)


def predicted_thickness(q_out, q_in, height, time):
    """Latent heat plus sensible heat of linear temperature profiles."""
    g_s = q_out / k_solid
    g_l = q_in / k_melt
    quad = 0.5 * rho * heat_cap * (g_s - g_l)
    lin = rho * latent + rho * heat_cap * g_l * height
    net = (q_out - q_in) * time
    return 2 * net / (lin + np.sqrt(lin**2 + 4 * quad * net))


column_height = 0.30
q_bottom = power / area + melt_flux
times = np.array([5.0, 10.0, 20.0]) * hour
simulated = freeze_column(q_bottom, melt_flux, column_height, times)
predicted = predicted_thickness(q_bottom, melt_flux, column_height, times)
latent_only = (q_bottom - melt_flux) * times / (rho * latent)
error_full = np.abs(predicted / simulated - 1)
error_latent = np.abs(latent_only / simulated - 1)
# Linear profiles neglect terms of second order in sensible/latent heat,
# a few tenths of a percent here; the grid adds about as much.
assert np.all(error_full < 0.005)
assert error_latent[-1] > 3 * error_full[-1]

# Sizes of what the simple answer leaves out
flux = power / area
gradient_latent = flux / k_solid
gradient_total = (flux + melt_flux) / k_solid
cooling = rho * heat_cap * gradient_total * thickness * speed * area
power_hot = rho_hot * latent * area * speed
power_wrong = rho_melt * latent * area * speed
rounding = 0.05e6 * mass_rate

print(f"Solid density: {rho:.0f} kg/m^3")
print(f"Latent heat: {latent/1e6:.2f} MJ/kg")
print(f"Front area: {area:.2f} m^2")
print(f"Front speed: {speed*hour*100:.2f} cm/h")
print(f"Front speed: {speed*1e6:.4f} um/s")
print(f"Mass frozen per hour: {mass_rate*hour:.2f} kg/h")
print(f"Mass frozen per second: {mass_rate*1e3:.4f} g/s")
print(f"Latent heat per hour: {heat_per_hour/1e6:.2f} MJ")
print(f"Latent heat per hour: {heat_per_hour/3.6e6:.3f} kWh")
print(f"LATENT POWER: {power/1e3:.3f} kW")
print(f"Latent heat flux: {flux/1e4:.3f} W/cm^2")
print(f"Lattice parameter: {lattice*1e9:.5f} nm")
print(f"Density from lattice: {rho_lattice:.1f} kg/m^3")
print(f"Latent heat per atom: {latent_atom/const.e:.3f} eV")
print(f"Atoms frozen per second: {atoms_per_second:.3e} 1/s")
print(f"Power from atom count: {power_atoms/1e3:.3f} kW")
print("Rough properties and chosen operating values:")
print(f"Conductivity of hot solid: {k_solid:.0f} W/(m K)")
print(f"Conductivity of melt: {k_melt:.0f} W/(m K)")
print(f"Heat capacity: {heat_cap:.0f} J/(kg K)")
print(f"Melt density: {rho_melt:.0f} kg/m^3")
print(f"Mean linear expansion: {expansion*1e6:.1f} 1e-6/K")
print(f"Melting point: {t_melting:.0f} K")
print(f"Room temperature: {t_room:.0f} K")
print(f"Heat flux from melt: {melt_flux/1e4:.2f} W/cm^2")
print(f"Solid behind front: {thickness*100:.0f} cm")
print("Column calculation (front speed not imposed):")
print(f"Column height: {column_height*100:.0f} cm")
print(f"Flux out at bottom: {q_bottom/1e4:.3f} W/cm^2")
for i, t in enumerate(times):
    print(f"Frozen after {t/hour:.0f} h: computed "
          f"{simulated[i]*100:.2f} cm, predicted "
          f"{predicted[i]*100:.2f} cm, latent only "
          f"{latent_only[i]*100:.2f} cm")
print(f"Largest error of prediction: {error_full.max()*100:.2f} %")
print("Sizes of neglected effects:")
print(f"Solid gradient, latent only: {gradient_latent/100:.2f} K/cm")
print(f"Solid gradient with melt heat: {gradient_total/100:.2f} K/cm")
print(f"Heat from melt: {melt_flux*area/1e3:.2f} kW")
print(f"Cooling of solid: {cooling/1e3:.2f} kW")
print(f"Cooling / latent power: {cooling/power*100:.1f} %")
total = power + melt_flux * area + cooling
print(f"Total heat out at cold end: {total/1e3:.2f} kW")
print(f"Hot solid density: {rho_hot:.0f} kg/m^3")
print(f"Power if A, v measured hot: {power_hot/1e3:.2f} kW")
print(f"Change for hot density: {(power_hot/power-1)*100:.1f} %")
print(f"Power with melt density (wrong): {power_wrong/1e3:.2f} kW")
print(f"Error vs given density: {(power_wrong/power-1)*100:.1f} %")
print(f"Rise of melt surface: {rise_speed*hour*1e3:.2f} mm/h")
print(f"Rounding of L by 0.05 MJ/kg: {rounding/1e3:.2f} kW")
print("finished without a failed check")
```

It prints:

```
Solid density: 2330 kg/m^3
Latent heat: 1.80 MJ/kg
Front area: 1.00 m^2
Front speed: 1.00 cm/h
Front speed: 2.7778 um/s
Mass frozen per hour: 23.30 kg/h
Mass frozen per second: 6.4722 g/s
Latent heat per hour: 41.94 MJ
Latent heat per hour: 11.650 kWh
LATENT POWER: 11.650 kW
Latent heat flux: 1.165 W/cm^2
Lattice parameter: 0.54310 nm
Density from lattice: 2329.0 kg/m^3
Latent heat per atom: 0.524 eV
Atoms frozen per second: 1.387e+23 1/s
Power from atom count: 11.645 kW
Rough properties and chosen operating values:
Conductivity of hot solid: 22 W/(m K)
Conductivity of melt: 55 W/(m K)
Heat capacity: 1000 J/(kg K)
Melt density: 2570 kg/m^3
Mean linear expansion: 4.0 1e-6/K
Melting point: 1687 K
Room temperature: 293 K
Heat flux from melt: 0.20 W/cm^2
Solid behind front: 20 cm
Column calculation (front speed not imposed):
Column height: 30 cm
Flux out at bottom: 1.365 W/cm^2
Frozen after 5 h: computed 4.93 cm, predicted 4.93 cm, latent only 5.00 cm
Frozen after 10 h: computed 9.78 cm, predicted 9.79 cm, latent only 10.00 cm
Frozen after 20 h: computed 19.30 cm, predicted 19.28 cm, latent only 20.00 cm
Largest error of prediction: 0.09 %
Sizes of neglected effects:
Solid gradient, latent only: 5.30 K/cm
Solid gradient with melt heat: 6.20 K/cm
Heat from melt: 2.00 kW
Cooling of solid: 0.80 kW
Cooling / latent power: 6.9 %
Total heat out at cold end: 14.45 kW
Hot solid density: 2291 kg/m^3
Power if A, v measured hot: 11.46 kW
Change for hot density: -1.7 %
Power with melt density (wrong): 12.85 kW
Error vs given density: 10.3 %
Rise of melt surface: 1.08 mm/h
Rounding of L by 0.05 MJ/kg: 0.32 kW
finished without a failed check
```
